# Light-emitting diodes that emit more light power than electrical input: a numerical check

```python
"""Electroluminescent cooling of a diode at low bias.

Result under test: with lattice and surroundings at the same temperature T,
    (net light power)/(electrical power) = yield * mean photon energy / (e V),
which exceeds 1 for 0 < V < V_star, with V_star close to
    V0 = (zero-bias yield) * (mean photon energy) / e.
The excess is heat taken from the lattice.
Symbols: V bias (volt), kT thermal energy (eV), gap (eV), tau trap lifetime (s),
ni intrinsic density (cm^-3), u = eV/kT, x = exp(u/2).
Currents are in A/cm^2 and powers in W/cm^2. Energies are in eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

q = sc.e
T = 400.0
kT = sc.k * T / q
gap = 0.50
thickness = 1.0e-4            # cm
tau = 1.0e-7                  # s
auger = 1.0e-28               # cm^6/s, for each of the two carrier types
mass_e, mass_h = 0.04, 0.40   # in electron masses
index = 3.7
alpha = 5000.0                # 1/cm
# photon flux prefactor, 1/(cm^2 s eV^3)
C = 2 * np.pi * q**3 / (sc.h**3 * sc.c**2) * 1e-4
nodes, weights = np.polynomial.legendre.leggauss(100)


def grid(start, kt):
    return start + 20 * kt * (nodes + 1), 20 * kt * weights


def net_emission(V):
    """Net photon flux and power of a unit-absorptance step absorber."""
    E, w = grid(gap, kT)
    a, u = E / kT, V / kT
    dn = -np.expm1(-u) * np.exp(a) / (np.expm1(a - u) * np.expm1(a))
    return C * np.sum(w * E**2 * dn), q * C * np.sum(w * E**3 * dn)


def thermal_power(start, kt):
    E, w = grid(start, kt)
    return q * C * np.sum(w * E**3 / np.expm1(E / kt))


# Prefactor against the Stefan-Boltzmann law
sb = sc.Stefan_Boltzmann * T**4 * 1e-4
assert abs(thermal_power(0.0, kT) / sb - 1) < 1e-6

# Intrinsic density: Boltzmann formula against Fermi-Dirac neutrality


def band_density(mass):
    return 2 * (2*np.pi*mass*sc.m_e*sc.k*T / sc.h**2)**1.5 * 1e-6


Nc, Nv = band_density(mass_e), band_density(mass_h)
ni = np.sqrt(Nc * Nv) * np.exp(-gap / (2 * kT))


def fermi_integral(eta):
    val = quad(lambda s: 2 * s*s / (np.exp(s*s - eta) + 1), 0, 7)[0]
    return 2 / np.sqrt(np.pi) * val


eta_i = brentq(lambda h: np.log(Nc * fermi_integral(h))
               - np.log(Nv * fermi_integral(-gap/kT - h)), -gap/kT, 0)
degeneracy_shift = Nc * fermi_integral(eta_i) / ni - 1
assert abs(degeneracy_shift) < 0.01

# Trap recombination from the steady occupation of a trap at the intrinsic
# Fermi level, which lies 60 meV above midgap for these masses. A trap exactly
# at midgap would give V0 near 0.41 mV.
for V in (0.001, 0.05, 0.25):
    x = np.exp(V / (2 * kT))
    n = p = ni * x
    filled = (n + ni) / (n + p + 2 * ni)
    electron_rate = (n * (1 - filled) - ni * filled) / tau
    hole_rate = (p * filled - ni * (1 - filled)) / tau
    formula = ni * (x - 1) / (2 * tau)
    assert abs(electron_rate / formula - 1) < 1e-9
    assert abs(hole_rate / formula - 1) < 1e-9

# Internal emission 4 n^2 alpha d: reciprocity in the thin, reflectionless limit
absorbed = quad(lambda t: 2 * np.sin(t) * np.cos(t)
                / np.sqrt(1 - (np.sin(t) / index)**2), 0, np.pi / 2)[0]
cos_crit = np.sqrt(1 - 1 / index**2)
assert abs(absorbed / (4 * index**2 * (1 - cos_crit) / 2) - 1) < 1e-9

reflect = ((index - 1) / (index + 1))**2
absorptance = (1 - reflect) * (1 - np.exp(-alpha * thickness))
internal = 4 * index**2 * alpha * thickness


def diode(V, life=tau):
    """Net light power, total current and escaping-photon current."""
    flux, power = net_emission(V)
    u = V / kT
    j_trap = q * thickness * ni / (2 * life) * np.expm1(u / 2)
    j_auger = (2 * auger * q * thickness * ni**3
               * np.exp(u / 2) * np.expm1(u))
    total = internal * q * flux + j_trap + j_auger
    return absorptance * power, total, absorptance * q * flux


# Closed forms at low bias
z = gap / kT
mean_E = kT * (z**3 + 3*z**2 + 6*z + 6) / (z**2 + 2*z + 2)
J0 = q * C * kT**3 * (z**2 + 2*z + 2) * np.exp(-z)
flux_small, power_small = net_emission(1e-6)
assert abs(power_small / (q * flux_small) / mean_E - 1) < 1e-5
assert abs(q * flux_small / (J0 * 1e-6 / kT) - 1) < 1e-4


def low_bias(life=tau):
    """Conductance parts, light slope, V0 and second-order threshold."""
    parts = np.array([internal * J0,
                      q * thickness * ni / (4 * life),
                      2 * auger * q * thickness * ni**3]) / kT
    slope = absorptance * J0 * mean_E / kT
    v0 = slope / parts.sum()
    b = parts @ np.array([0.5, 0.25, 1.0]) / parts.sum()
    return parts, slope, v0, v0 * (1 + (0.5 - b) * v0 / kT)


def threshold(life=tau):
    v0 = low_bias(life)[2]

    def excess(s):
        P, J, _ = diode(s * v0, life)
        return P / (J * v0) - s
    return v0 * brentq(excess, 0.5, 2.0, xtol=1e-13)


parts, slope, V0, V_second = low_bias()
G = parts.sum()
V_star = threshold()
assert abs(V_star - V_second) < 0.02 * abs(V_star - V0)
for factor in (1.0, 1e-2, 1e-4):      # a poor diode still has a window
    assert abs(threshold(tau * factor) / low_bias(tau * factor)[2] - 1) < 0.01

# Light grows as V, electrical input as V^2
Pa, Ja, _ = diode(V0 / 100)
Pb, Jb, _ = diode(V0 / 50)
assert abs(Pb / Pa - 2) < 1e-3 and abs(2 * Jb / Ja - 4) < 1e-3


def efficiency(V):
    P, J, _ = diode(V)
    return P / (J * V)


# No second window up to 0.30 V
assert max(efficiency(v) for v in np.linspace(1.01*V_star, 0.30, 400)) < 1

# Maximum cooling power, without and with series resistance (ohm cm^2)


def best_cooling(series):
    def loss(s):
        P, J, _ = diode(s * V0)
        return -(P - J * (s * V0 + J * series)) / (slope * V0)
    r = minimize_scalar(loss, bounds=(0.01, 1.0), method='bounded',
                        options={'xatol': 1e-9})
    return r.x * V0, -r.fun * slope * V0


V_cool, Q_max = best_cooling(0.0)
Q_formula = slope**2 / (4 * G)
assert abs(Q_max / Q_formula - 1) < 0.01
assert abs(efficiency(V_cool) - 2) < 0.02
R_series = 0.01
Q_series = best_cooling(R_series)[1]
assert abs(Q_series / Q_max * (1 + R_series * G) - 1) < 1e-3

# Entropy production of emission at unit absorptance, from the entropy of each
# photon mode


def entropy_share(V):
    E, w = grid(gap, kT)
    n0, n1 = 1 / np.expm1(E / kT), 1 / np.expm1((E - V) / kT)

    def s(n):
        return (1 + n) * np.log1p(n) - n * np.log(n)
    made = np.sum(w * E**2 * (kT * (s(n1) - s(n0)) - (E - V) * (n1 - n0)))
    return made / (V * np.sum(w * E**2 * (n1 - n0)))


for V in (0.001, 0.03, 0.10):
    u = V / kT
    assert entropy_share(V) > 0
    assert abs(entropy_share(V) - (1 / u - 1 / np.expm1(u))) < 1e-5

# Single-mode ideal ratio against the Carnot heat pump
E1, V1 = 0.55, 0.02
occupation = 1 / np.expm1((E1 - V1) / kT)
T_bright = E1 * q / (sc.k * np.log1p(1 / occupation))
assert abs(T_bright / (T_bright - T) / (E1 / V1) - 1) < 1e-9

# Two-level emitter between contacts: where does the heat enter?


def emitter(V, kt, g, k, n_light, n_heat, E=0.5):
    """Rates in units of the contact rate; state index = upper + 2*lower."""
    fc = 1 / (np.exp((E - V) / (2 * kt)) + 1)
    fv = 1 / (np.exp((V - E) / (2 * kt)) + 1)
    W = np.zeros((4, 4))
    for m in (0, 1):
        W[1 + 2*m, 2*m] += fc
        W[2*m, 1 + 2*m] += 1 - fc
        W[m + 2, m] += fv
        W[m, m + 2] += 1 - fv
    W[2, 1] += g * (1 + n_light) + k * (1 + n_heat)
    W[1, 2] += g * n_light + k * n_heat
    M = W - np.diag(W.sum(axis=0))
    M[3] = 1.0
    p = np.linalg.solve(M, np.array([0, 0, 0, 1.0]))
    light = g * ((1 + n_light) * p[1] - n_light * p[2])
    lost = k * ((1 + n_heat) * p[1] - n_heat * p[2])
    into_upper = fc * (p[0] + p[2]) - (1 - fc) * (p[1] + p[3])
    from_lower = (1 - fv) * (p[2] + p[3]) - fv * (p[0] + p[1])
    contact_heat = (into_upper + from_lower) * (E - V) / 2
    return light, into_upper, contact_heat - lost * E


bose = 1 / np.expm1(0.5 / kT)
dot_yield = 0.1
for fraction in (0.9, 1.1):
    V = fraction * dot_yield * 0.5
    light, current, heat = emitter(V, kT, 0.01, 0.09, bose, bose)
    assert abs(heat - (0.5 * light - V * current)) < 1e-5 * light
    assert (heat > 0) == (fraction < 1)
V_dot = 0.10
k_lo, k_hi = kT * 0.99, kT * 1.01
hot = emitter(V_dot, k_hi, 0.001, 0.0, 0.0, 0.0)[0]
cold = emitter(V_dot, k_lo, 0.001, 0.0, 0.0, 0.0)[0]
activation = np.log(hot / cold) / (1 / k_lo - 1 / k_hi)
assert abs(activation / (0.5 - V_dot) - 1) < 0.01

# Sizes of neglected effects
doping = 1e16
n_dop = doping / 2 + np.sqrt(doping**2 / 4 + ni**2)
p_dop = ni**2 / n_dop
G_dop = (internal * J0 + q * thickness * ni**2
         * (1 / (tau * (n_dop + p_dop + 2*ni))
            + auger * (n_dop + p_dop))) / kT
V0_dop = slope / G_dop
dk = 1e-3 * kT
band_slope = absorptance * (thermal_power(gap, kT + dk)
                            - thermal_power(gap, kT - dk)) / (2e-3 * T)
full_slope = 4 * sc.Stefan_Boltzmann * T**3 * 1e-4
m_red = mass_e * mass_h / (mass_e + mass_h) * sc.m_e
field = gap / (thickness * 1e-2)      # V/m, built-in drop about the gap
tunnel = (np.pi * np.sqrt(m_red) * (gap * q)**1.5
          / (2 * q * sc.hbar * field))
chip_cm, conductivity = 0.05, 0.1     # cm, W/(cm K)
self_cooling = Q_max * chip_cm / conductivity


def show(label, value, unit='', digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", T, "K")
show("Thermal energy kT", kT * 1e3, "meV")
show("Gap", gap, "eV")
show("Active thickness", thickness * 1e4, "um")
show("Trap lifetime", tau * 1e9, "ns")
show("Auger coefficient per carrier type", auger, "cm^6/s")
show("Electron mass", mass_e, "m_e")
show("Hole mass", mass_h, "m_e")
show("Refractive index", index)
show("Absorption coefficient", alpha, "1/cm")
show("Intrinsic density", ni, "cm^-3")
show("Absorptance", absorptance)
show("Internal emission / black-body flux", internal)
show("Black-body current above gap J0", J0 * 1e6, "uA/cm2")
show("Mean photon energy", mean_E, "eV")
show("Wavelength at mean energy", sc.h*sc.c/(q*mean_E)*1e6, "um")
show("Light slope p1", slope * 1e6, "uW/(cm2 V)")
show("Zero-bias conductance G", G, "A/(cm2 V)")
for name, part in zip(("radiative", "trap", "Auger"), parts):
    show(f"Share of G, {name}", 100 * part / G, "%", 3)
show("Zero-bias external yield", V0 / mean_E)
show("V0, leading order", V0 * 1e3, "mV", 6)
show("V_star, second order", V_second * 1e3, "mV", 6)
show("V_star, full model", V_star * 1e3, "mV", 6)
show("Bias of maximum cooling", V_cool * 1e3, "mV")
show("Maximum cooling, full model", Q_max * 1e9, "nW/cm2")
show("Maximum cooling, formula", Q_formula * 1e9, "nW/cm2")
print("V (mV) | light, input, lattice heat (nW/cm2) | light/input")
for V in (0.02e-3, V_cool, V_star, 1e-3, 10e-3, 0.30):
    P, J, _ = diode(V)
    Q = 0.0 if abs(P - J*V) < 1e-9 * P else P - J*V
    print(f"{V*1e3:.4g} | {P*1e9:.4g}, {J*V*1e9:.4g}, {Q*1e9:.4g}"
          f" | {P/(J*V):.4g}")
show("Entropy share of emission at 1 mV, unit absorptance", entropy_share(1e-3))
show("Entropy share of emission at 100 mV, unit absorptance", entropy_share(0.1))
show("Two-level emitter: photon energy", 0.5, "eV")
show("Two-level emitter: bias", V_dot, "V")
show("Two-level emitter: activation energy", activation, "eV")
show("Residual doping tried", doping, "cm^-3")
show("V0 with this doping", V0_dop * 1e3, "mV")
show("Series resistance tried", R_series, "ohm cm2")
show("Cooling lost to it", 100 * (1 - Q_series / Q_max), "%", 3)
show("Fermi-Dirac shift of ni", 100 * degeneracy_shift, "%", 2)
show("n/Nc at 0.30 V", ni * np.exp(0.15 / kT) / Nc, "", 2)
show("Tunnelling exponent at zero bias, uniform field", tunnel, "", 3)
show("Longest extra path in escape cone", 100*(1/cos_crit-1), "%", 2)
show("Chip thickness", chip_cm * 10, "mm")
show("Chip thermal conductivity", conductivity, "W/(cm K)")
show("Self-cooling of chip, net heat only", self_cooling * 1e9, "nK", 3)
show("Mismatch equal to cooling, in band", Q_max/band_slope*1e3, "mK", 3)
show("Mismatch equal to cooling, black body", Q_max/full_slope*1e6, "uK", 3)
print("checks complete")
```

Running it gives:

```
Temperature: 400 K
Thermal energy kT: 34.47 meV
Gap: 0.5 eV
Active thickness: 1 um
Trap lifetime: 100 ns
Auger coefficient per carrier type: 1e-28 cm^6/s
Electron mass: 0.04 m_e
Hole mass: 0.4 m_e
Refractive index: 3.7
Absorption coefficient: 5000 1/cm
Intrinsic density: 1.231e+15 cm^-3
Absorptance: 0.2636
Internal emission / black-body flux: 27.38
Black-body current above gap J0: 78.52 uA/cm2
Mean photon energy: 0.5392 eV
Wavelength at mean energy: 2.299 um
Light slope p1: 323.8 uW/(cm2 V)
Zero-bias conductance G: 1.493 A/(cm2 V)
Share of G, radiative: 4.18 %
Share of G, trap: 95.8 %
Share of G, Auger: 0.0116 %
Zero-bias external yield: 0.0004023
V0, leading order: 0.216889 mV
V_star, second order: 0.217215 mV
V_star, full model: 0.217217 mV
Bias of maximum cooling: 0.1087 mV
Maximum cooling, full model: 17.6 nW/cm2
Maximum cooling, formula: 17.56 nW/cm2
V (mV) | light, input, lattice heat (nW/cm2) | light/input
0.02 | 6.477, 0.5972, 5.88 | 10.85
0.1087 | 35.24, 17.64, 17.6 | 1.998
0.2172 | 70.55, 70.55, 0 | 1
1 | 328.5, 1504, -1176 | 0.2184
10 | 3756, 1.612e+05, -1.574e+05 | 0.02331
300 | 6.73e+07, 6.994e+09, -6.926e+09 | 0.009624
Entropy share of emission at 1 mV, unit absorptance: 0.4976
Entropy share of emission at 100 mV, unit absorptance: 0.2865
Two-level emitter: photon energy: 0.5 eV
Two-level emitter: bias: 0.1 V
Two-level emitter: activation energy: 0.3988 eV
Residual doping tried: 1e+16 cm^-3
V0 with this doping: 0.5265 mV
Series resistance tried: 0.01 ohm cm2
Cooling lost to it: 1.48 %
Fermi-Dirac shift of ni: -0.073 %
n/Nc at 0.30 V: 0.31
Tunnelling exponent at zero bias, uniform field: 767
Longest extra path in escape cone: 3.9 %
Chip thickness: 0.5 mm
Chip thermal conductivity: 0.1 W/(cm K)
Self-cooling of chip, net heat only: 8.8 nK
Mismatch equal to cooling, in band: 40.1 mK
Mismatch equal to cooling, black body: 12.1 uK
checks complete
```
